Nuclear singularity of s orbitals: scalar ZORA against Klein-Gordon

I want the behaviour of an s orbital at a point nucleus when the kinetic energy is relativistic. The result is a power r^s with a negative exponent. In scalar ZORA (the zeroth-order regular approximation) the exponent equals the Dirac one. In the Klein-Gordon equation it is a different one, and it stops being real at a finite nuclear charge. The application is an all-electron quantum Monte Carlo orbital for Cu, where the exponent decides whether the local energy stays finite at the nucleus.

1. Premises and conventions

I use Hartree atomic units: ħ = m = e = 4πε₀ = 1, so c = 1/α. Lengths are in bohr and energies in hartree. A prime means d/dr.

The electron moves in a fixed spherical potential

  V(r) = −Z/r + w(r),

where w stands for the screening by other electrons. I assume that w has a convergent power series around r = 0. The nucleus is a point charge with Z > 0.

The scalar ZORA Hamiltonian is

  H = p·K p + V,  K = c²/(2c² − V),

and its eigenvalue E does not include the rest energy. For c → ∞ at fixed r, K → 1/2 and H becomes the Schrödinger Hamiltonian.

The stationary Klein-Gordon equation is

  (W − V)² ψ = (c⁴ + c² p²) ψ,

where the real number W includes the rest energy c².

I admit a solution near the nucleus if its kinetic integral converges there. That integral is ∫ K |∇ψ|² d³r for ZORA and ∫ |∇ψ|² d³r for Klein-Gordon.

Two abbreviations:

  γ = √(1 − (Zα)²),  μ = √(1/4 − (Zα)²).

For ZORA I take Zα < 1, so that 0 < γ < 1. At Z = 83 the product Zα is 0.606, so this premise covers every element up to Bi.

2. The ZORA exponent

For an s orbital ψ(r), the equation Hψ = Eψ reads

  −(1/r²)(r² K ψ′)′ + Vψ = Eψ.

I carry out the derivative and divide by −K:

  ψ″ + (2/r + K′/K) ψ′ + [(E − V)/K] ψ = 0.

Now I insert the potential. Multiplying numerator and denominator of K by r gives

  K = c² r/D,  D(r) = Z + (2c² − w) r.

D has a power series and D(0) = Z is not zero. Hence

  K′/K = 1/r − D′/D,
  (E − V)/K = α² [Z + (E − w) r] D/r².

The coefficient of ψ′, multiplied by r, is 3 − rD′/D. The coefficient of ψ, multiplied by r², is α²[Z + (E − w) r] D. Both have power series at r = 0, so r = 0 is a regular singular point and Frobenius's theorem applies. The values at r = 0 are 3 and (Zα)². With ψ ~ r^s the lowest power gives the indicial equation

  s(s − 1) + 3s + (Zα)² = 0,

that is,

  s(s + 2) = −(Zα)²,  s = −1 ± γ.

Neither E nor w enters. The screening and the orbital energy therefore leave the exponent unchanged, and all s orbitals in this potential share it.

Next I choose the root. Near the nucleus K is proportional to r, so the kinetic integrand behaves as

  r · r^(2s−2) · r² = r^(2s+1).

Its integral from r = 0 converges if and only if s > −1. The root −1 + γ passes and the root −1 − γ fails. A mixture containing the second solution fails too, because the more singular term dominates as r → 0. If the two roots differ by an integer, the second solution may also contain the first one times ln r, but its leading power is still r^(−1−γ), so the argument stands. The result is

  ψ ~ r^s,  s = √(1 − (Zα)²) − 1.

Since γ < 1, this exponent is negative and the orbital diverges at the nucleus.

3. Comparison with Dirac

For a Dirac s₁/₂ state (κ = −1) I write the large and small radial functions as G/r and F/r. The radial equations are

  G′ − G/r = [(W − V + c²)/c] F,
  F′ + F/r = −[(W − V − c²)/c] G.

Near r = 0 the term −V = Z/r dominates both brackets. To leading order,

  r G′ = G + Zα F,
  r F′ = −Zα G − F.

With G and F both proportional to r^q, q must be an eigenvalue of the matrix with rows (1, Zα) and (−Zα, −1). Its characteristic equation is q² − 1 + (Zα)² = 0, so q = ±γ.

The integral of G² + F² near r = 0 converges for q = +γ. For q = −γ it diverges if γ ≥ 1/2, which means Zα ≤ √3/2. The value of Zα at Z = 83 lies below √3/2, so normalisation selects q = +γ for every element up to Bi. The large component is then

  G/r ~ r^(γ−1),

with the ZORA exponent of section 2.

The spin-orbit part of ZORA would not change this. With it, the kinetic operator is σ·p K σ·p = p·K p + (K′/r) σ·L, and L gives zero on an s orbital.

4. The Klein-Gordon exponent

For an s orbital p²ψ = −ψ″ − 2ψ′/r. The Klein-Gordon equation divided by c² becomes

  ψ″ + (2/r) ψ′ + [(W − V)²/c² − c²] ψ = 0.

The bracket times r² has a power series whose value at r = 0 is (Zα)². This is again a regular singular point, with

  s(s − 1) + 2s + (Zα)² = 0,

that is,

  s(s + 1) = −(Zα)²,  s = −1/2 ± μ.

The first-derivative term thus has the coefficient 2, where ZORA has 3. The ZORA coefficient is larger by 1 because K vanishes linearly at the nucleus, so that K′/K contributes 1/r.

For Zα < 1/2 the number μ is real and positive. The kinetic integrand is r^(2s−2) · r² = r^(2s), and its integral converges if and only if s > −1/2. This selects

  s = √(1/4 − (Zα)²) − 1/2.

For small Zα I expand the two square roots:

  ZORA and Dirac: s = −(Zα)²/2 + …,
  Klein-Gordon: s = −(Zα)² + …

In this limit the Klein-Gordon exponent is twice the Dirac one.

5. Where the Klein-Gordon exponent fails

For Zα > 1/2 I set μ = iν with ν = √((Zα)² − 1/4). The exponents are −1/2 ± iν, and every real solution has the leading form

  ψ ~ A r^(−1/2) cos(ν ln r + φ).

Its derivative is

  ψ′ ~ −A r^(−3/2) [½ cos(ν ln r + φ) + ν sin(ν ln r + φ)].

With θ = ν ln r + φ, and hence dr/r = dθ/ν, the kinetic integral near the nucleus is

  ∫ ψ′² r² dr ~ (A²/ν) ∫ (½ cos θ + ν sin θ)² dθ.

The nucleus lies at θ → −∞. Each period of θ contributes (A²/ν) π (1/4 + ν²), and there are infinitely many periods. The integral diverges for every phase φ, so the criterion of section 1 admits no nonzero s solution.

The critical charge is Z = 1/(2α) = 68.52. Z = 68 lies below it and Z = 69 above it. The ZORA exponent is still real there, since its condition is Zα < 1.

6. What this means for a local energy

In quantum Monte Carlo the orbital φ enters through its local energy E_L = (Hφ)/φ. I first ask what a Kato cusp does under the ZORA Hamiltonian.

For the Schrödinger Hamiltonian, K = 1/2, and the singular part of E_L for an orbital that is smooth in r with φ(0) ≠ 0 is

  −φ′(0)/(r φ(0)) − Z/r.

It cancels if φ′(0) = −Z φ(0), which is Kato's condition.

For ZORA, K = r/(Zα²) to leading order. A trial orbital r^t (1 + b r + …) then has

  E_L = −(Z/r) [1 + t(t + 2)/(Zα)²] + terms finite at r = 0.

The slope b is absent from the singular term. An orbital with t = 0 therefore has E_L → −Z/r whatever its slope, and Kato's condition cannot remove the divergence. The bracket vanishes if t(t + 2) = −(Zα)², which is the indicial equation of section 2. A factor r^(γ−1) thus makes the local energy finite.

The divergence for t = 0 does not make the variance infinite at the nucleus. There the square of E_L weighted with φ² r² tends to Z² φ(0)², which is integrable.

7. A closed solution for the bare nucleus

To get numbers I set w = 0. With the length ρ = Zα²/2,

  K = r/[2(r + ρ)].

I try ψ = r^s e^(−λr) with s = γ − 1. Then ψ′ = (s − λr) ψ/r and

  K ψ′ = (s − λr) ψ/[2(r + ρ)].

If λ = −s/ρ, then s − λr = (s/ρ)(r + ρ), and the denominator cancels:

  K ψ′ = [s/(2ρ)] ψ.

The kinetic term follows by one more derivative:

  −(1/r²)(r² K ψ′)′ = −[s/(2ρ)] [(s + 2)/r − λ] ψ.

Since s(s + 2) = −(Zα)² = −2ρZ, the 1/r part is +Zψ/r and cancels Vψ. What remains is Eψ with

  E = sλ/(2ρ) = −λ²/2.

To simplify λ I use (1 − γ)(1 + γ) = (Zα)²:

  λ = (1 − γ)/ρ = 2Z/(1 + γ),
  E = −2Z²/(1 + γ)².

This is a normalisable, nodeless s eigenfunction of the scalar ZORA Hamiltonian. For α → 0 it becomes e^(−Zr) with E = −Z²/2.

Now I keep the factor r^s but use a different decay constant ζ. The trial orbital is φ = ψ e^(−δr) with δ = ζ − λ. Applying the kinetic operator to this product gives

  E_L = E + δ [2ψ′K/ψ + K′ + (2/r) K] − δ² K.

Here 2ψ′K/ψ = s/ρ, and for the other two terms

  Q(r) = K′ + (2/r) K = ρ/[2(r + ρ)²] + 1/(r + ρ).

At r = 0, K = 0 and Q = 3/(2ρ), so with s = γ − 1

  E_L(0) = E + δ (2γ + 1)/(2ρ).

This is finite for any ζ. The power of r removes the divergence, and the decay constant sets the remaining finite error.

For comparison, the plain orbital e^(−Zr) has

  E_L = Z Q − Z² K − Z/r.

8. Numerical illustration: a 1s orbital for Cu

I take Z = 29 and one electron in the field of the bare point nucleus. This is a model for the innermost orbital of an all-electron Cu calculation. By section 2 its exponent also holds with a screening potential w, while the energies below belong to the bare-nucleus model.

The coupling is Zα = 0.212, below 1/2, so both exponents are real:

  ZORA and Dirac: s = −0.0226
  Klein-Gordon: s = −0.0470

Their ratio is 2.07. Between r = 10⁻³ bohr and r = 10⁻⁵ bohr the factor r^s grows by 1.11 in ZORA and by 1.24 in Klein-Gordon.

The ZORA eigenfunction has λ = 29.33 bohr⁻¹ and E = −430.2 hartree. The length ρ is 7.72 × 10⁻⁴ bohr.

I compare two trial orbitals under the same ZORA Hamiltonian. Orbital A is e^(−Zr), which obeys Kato's condition. Orbital B is r^s e^(−Zr), with the ZORA exponent and the same decay constant. Their local energies in hartree are:

  r = 10⁻³ bohr: A −9310, B −649
  r = 10⁻⁴ bohr: A −2.42 × 10⁵, B −970
  r = 10⁻⁵ bohr: A −2.84 × 10⁶, B −1050

The local energy of A follows −Z/r downwards without bound. That of B tends to E_L(0) = −1070 hartree. Replacing the decay constant Z in B by λ makes the local energy equal to E = −430.2 hartree at every r.

For this Cu model, then, the factor r^s with s = −0.0226 takes over the task that Kato's cusp performs for the Schrödinger Hamiltonian.